# Schottky Lowering of the Image Hump in Field Evaporation, and Its Limits: a numerical check

```python
"""
Image-hump model of field evaporation.
Result under test: an ion of charge n*e outside a flat metal in an outward
field F has an energy maximum at x_h = sqrt(n e/(16 pi eps0 F)), lying
S = sqrt(n^3 e^3 F/(4 pi eps0)) below the zero-field ion at infinity.
With an unshifted bound level, and the hump as the top of the escape path,
the activation energy is Q = Q0 - S.
Units: nm, eV, V/nm; K = e^2/(4 pi eps0) in eV nm; x = distance from metal.
Q0 = removal energy + ionization energies - n * work function.
Copper inputs are rough typical values; model parameters are round choices.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar, brentq

K = const.e / (4 * np.pi * const.epsilon_0) * 1e9
KB = const.k / const.e


def hump_position(n, field):
    return np.sqrt(n * K / (4 * field))


def lowering(n, field):
    return np.sqrt(n**3 * K * field)


def ion_energy(x, n, field):
    return -n**2 * K / (4 * x) - n * field * x


def find_maximum(function, low, high):
    found = minimize_scalar(lambda x: -function(x), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-11})
    return found.x, -found.fun


# --- Image energy from induced charge, stress and work (unit charge, K=1) ---
def surface_charge(rho, x):
    return -x / (2 * np.pi * (rho**2 + x**2)**1.5)


def stress_force(x):
    return quad(lambda r: 2 * np.pi * surface_charge(r, x)**2
                * 2 * np.pi * r, 0, np.inf)[0]


for depth in (0.4, 1.0, 2.5):
    induced = quad(lambda r: 2 * np.pi * r * surface_charge(r, 1.3)
                   / np.hypot(r, depth), 0, np.inf)[0]
    # The induced charge must cancel the ion's potential inside the metal.
    assert abs(induced + 1 / (1.3 + depth)) < 1e-7
image_work = quad(stress_force, 1.3, np.inf)[0]
assert abs(image_work - 1 / (4 * 1.3)) < 1e-6

# --- Hump position, height and slope with field ---
for n in (1, 2, 3, 4):
    for field in (5.0, 10.0, 30.0):
        x_num, top = find_maximum(lambda x: ion_energy(x, n, field), 0.01, 3)
        assert abs(x_num / hump_position(n, field) - 1) < 1e-5
        assert abs(top + lowering(n, field)) < 1e-8
        step = 1e-3 * field
        up = find_maximum(lambda x: ion_energy(x, n, field + step), 0.01, 3)[1]
        down = find_maximum(lambda x: ion_energy(x, n, field - step),
                            0.01, 3)[1]
        slope = (up - down) / (2 * step)
        assert abs(slope / (-n * hump_position(n, field)) - 1) < 1e-5

# --- Copper example: rough typical inputs ---
removal, work_function = 3.5, 4.6
ionization = (7.7, 20.3)
F, T, room, attempt = 10.0, 1000.0, 300.0, 1e13
contact = 0.128          # half the neighbour distance in copper, nm
mass_u = 63.5
Q0 = {n: removal + sum(ionization[:n]) - n * work_function for n in (1, 2)}
S = {n: lowering(n, F) for n in (1, 2)}
Q = {n: Q0[n] - S[n] for n in (1, 2)}
xh = {n: hump_position(n, F) for n in (1, 2)}
F_zero = {n: Q0[n]**2 / (n**3 * K) for n in (1, 2)}
for n in (1, 2):
    root = brentq(lambda f: Q0[n] + find_maximum(
        lambda x: ion_energy(x, n, f), 0.01, 3)[1], 5, 100)
    assert abs(root / F_zero[n] - 1) < 1e-7

ion_cost = Q0[1] - removal
F_neutral = ion_cost**2 / K
root = brentq(lambda f: Q0[1] + find_maximum(
    lambda x: ion_energy(x, 1, f), 0.01, 3)[1] - removal, 1, 50)
assert abs(root / F_neutral - 1) < 1e-7


def rate(barrier, temperature):
    return attempt * np.exp(-barrier / (KB * temperature))


# --- Polarizable ion: core and spring-bound shell with explicit images ---
ion_polarizability = 8e-4     # polarizability volume, nm^3
shell = 50.0


def core_shell_energy(x):
    def energy(shift):
        charges = (1 + shell, -shell)
        places = (x, x + shift)
        total = K * shell**2 * shift**2 / (2 * ion_polarizability)
        for qi, xi in zip(charges, places):
            total -= qi * F * xi
            for qj, xj in zip(charges, places):
                total -= K * qi * qj / (2 * (xi + xj))
        return total
    return minimize_scalar(energy, bounds=(-2e-3, 2e-3), method="bounded",
                           options={"xatol": 1e-10}).fun


x_pol, top_pol = find_maximum(core_shell_energy, 0.7 * xh[1], 1.3 * xh[1])
ion_pol_shift = abs(top_pol + S[1])
naive_ion_shift = ion_polarizability * F**2 / (2 * K)
assert ion_pol_shift < 1e-5 and naive_ion_shift > 1e-2
assert abs(x_pol / xh[1] - 1) < 1e-3
# Away from the hump the induced dipole must lower the energy.
assert core_shell_energy(1.3 * xh[1]) < ion_energy(1.3 * xh[1], 1, F) - 1e-4

# --- Bound-state shifts: metal sphere in the bare field, without the image
# of its induced dipole, and a chosen dipole ---
bound_polarizability = contact**3
bound_shift = bound_polarizability * F**2 / (2 * K)
bound_dipole = 0.01           # e nm
dipole_shift = bound_dipole * F


# --- Core repulsion with zero-field ionic minimum at the contact distance ---
def repulsive_ion(x, field):
    return ion_energy(x, 1, field) + K * contact**8 / (36 * x**9)


F_contact = K / (4 * contact**2)
F_lost = 0.8 * 5**(-0.25) * F_contact
h = 1e-5
grid = np.linspace(contact, 5 * contact, 20001)
pull = (repulsive_ion(grid + h, 0) - repulsive_ion(grid - h, 0)) / (2 * h)
assert abs(pull.max() / F_lost - 1) < 1e-5
x_rep, top_rep = find_maximum(lambda x: repulsive_ion(x, F),
                              5**0.125 * contact, 5 * contact)
repulsion_shift = top_rep + S[1]
assert F_neutral < F < F_lost < F_zero[1]

# --- Neutral and ionic curves: zero energy is the free neutral atom ---
morse_inverse_width = 14.0    # per nm


def neutral_curve(x):
    stretch = 1 - np.exp(-morse_inverse_width * (x - contact))
    return removal * (stretch**2 - 1)


def ionic_curve(x):
    return ion_cost + repulsive_ion(x, F)


x_cross = brentq(lambda x: neutral_curve(x) - ionic_curve(x), x_rep, 1.0)
Q_cross = removal + ionic_curve(x_cross)
path = np.linspace(contact, 1.5, 200001)
lower_curve = np.minimum(neutral_curve(path), ionic_curve(path))
assert abs(removal + lower_curve.max() - Q_cross) < 1e-3
assert x_cross > x_rep and Q_cross < Q[1]

# --- Tip curvature: conducting sphere at fixed potential ---
for angle in (0.0, 0.9, 2.2):
    point = np.array([np.cos(angle), np.sin(angle)])
    direct = 1 / np.linalg.norm(point - np.array([1.7, 0]))
    image = -(1 / 1.7) / np.linalg.norm(point - np.array([1 / 1.7, 0]))
    assert abs(direct + image) < 1e-12
sphere_work = quad(lambda r: (1 / r) / (r - 1 / r)**2, 1.7, np.inf)[0]
assert abs(sphere_work - 1 / (2 * (1.7**2 - 1))) < 1e-8
radius = 50.0


def sphere_energy(x):
    return (-K * radius / (2 * x * (2 * radius + x))
            - F * radius * x / (radius + x))


curvature_shift = find_maximum(sphere_energy, 0.05, 1.0)[1] + S[1]
assert abs(curvature_shift / (0.75 * S[1] * xh[1] / radius) - 1) < 0.02

# --- Tunnelling through the parabolic top ---
curvature = 2 * F / xh[1]     # eV/nm^2
d = 1e-4
second = (ion_energy(xh[1] + d, 1, F) - 2 * ion_energy(xh[1], 1, F)
          + ion_energy(xh[1] - d, 1, F)) / d**2
assert abs(-second / curvature - 1) < 1e-4
omega = np.sqrt(curvature * const.e * 1e18 / (mass_u * const.atomic_mass))
T_tunnel = const.hbar * omega / (2 * np.pi * const.k)


def tunnel_factor(temperature):
    u = const.hbar * omega / (const.k * temperature)

    def integrand(z):
        return np.exp(-z) / (1 + np.exp(-2 * np.pi * z / u))
    value = sum(quad(integrand, a, b, limit=200, epsabs=1e-11)[0]
                for a, b in ((-1, 0), (0, 1), (1, 60)))
    assert abs(value - (u / 2) / np.sin(u / 2)) < 1e-7
    return value


kappa_hot, kappa_room = tunnel_factor(T), tunnel_factor(room)
electron_barrier = work_function - lowering(1, F)

print(f"K = e^2/(4 pi eps0): {K:.5f} eV nm")
print(f"Image work / (K/x), from stress: {image_work * 1.3:.6f}")
print(f"Cu removal energy, rough input: {removal:.1f} eV")
print(f"Cu work function, rough input: {work_function:.1f} eV")
print(f"Cu first ionization, rough input: {ionization[0]:.1f} eV")
print(f"Cu second ionization, rough input: {ionization[1]:.1f} eV")
print(f"Field: {F:.1f} V/nm = {10 * F:.0f} MV/cm")
print(f"Tip temperature: {T:.0f} K; room: {room:.0f} K")
print(f"Attempt frequency, assumed: {attempt:.1e} 1/s")
for n in (1, 2):
    print(f"n={n}: zero-field barrier Q0: {Q0[n]:.3f} eV")
    print(f"n={n}: hump position: {xh[n]:.4f} nm")
    print(f"n={n}: Schottky lowering S: {S[n]:.3f} eV")
    print(f"n={n}: barrier Q: {Q[n]:.3f} eV")
    print(f"n={n}: formal zero-barrier field: {F_zero[n]:.2f} V/nm")
print(f"Image energy at n=1 hump: {-K / (4 * xh[1]):.3f} eV")
print(f"Field energy at n=1 hump: {-F * xh[1]:.3f} eV")
print(f"Slope dQ/dF, n=1: {-xh[1]:.4f} eV/(V/nm)")
print(f"Thermal energy at tip temperature: {KB * T:.5f} eV")
print(f"Hump rate with field, hot tip: {rate(Q[1], T):.3e} 1/s")
print(f"Ionic rate without field, hot tip: {rate(Q0[1], T):.3e} 1/s")
print(f"Rate gain exp(S/kT), hot tip: {np.exp(S[1] / (KB * T)):.3e}")
print(f"Hump rate with field, room: {rate(Q[1], room):.3e} 1/s")
print(f"Ion cost I1 - work function: {ion_cost:.3f} eV")
print(f"Ionic hump lies below free neutral atom above: {F_neutral:.2f} V/nm")
print(f"Contact distance, rough input: {contact:.3f} nm")
print(f"Field putting hump at contact: {F_contact:.2f} V/nm")
print(f"Hump lost with assumed ninth-power repulsion above: {F_lost:.2f} V/nm")
print(f"Hump position with repulsion: {x_rep:.4f} nm")
print(f"Barrier rise from repulsion: {repulsion_shift:.4f} eV")
print(f"Morse inverse width, assumed: {morse_inverse_width:.1f} 1/nm")
print(f"Neutral-ion crossing position: {x_cross:.4f} nm")
print(f"Barrier at crossing: {Q_cross:.3f} eV")
print(f"Crossing barrier minus hump Q: {Q_cross - Q[1]:.3f} eV")
print(f"Rate with crossing barrier, hot: {rate(Q_cross, T):.3e} 1/s")
print(f"Ion polarizability, assumed: {ion_polarizability:.1e} nm^3")
print(f"Ion polarization shift at hump: {ion_pol_shift:.5f} eV")
print(f"Same ion in bare field F: {naive_ion_shift:.4f} eV")
print(f"Bound polarizability, sphere: {bound_polarizability:.2e} nm^3")
print(f"Barrier rise, bound polarization, image neglected: {bound_shift:.4f} eV")
print(f"Bound dipole, assumed: {bound_dipole:.3f} e nm")
print(f"Barrier change from bound dipole: {dipole_shift:.3f} eV")
print(f"Tip radius: {radius:.0f} nm")
print(f"Barrier rise from curvature: {curvature_shift:.4f} eV")
print(f"Ion mass, rough input: {mass_u:.1f} u")
print(f"Tunnelling crossover temperature: {T_tunnel:.1f} K")
print(f"Tunnelling factor, hot: {kappa_hot:.5f}; room: {kappa_room:.5f}")
print(f"Electron barrier left with the field reversed: {electron_barrier:.3f} eV")
print("tests ok")
```

It prints:

```
K = e^2/(4 pi eps0): 1.43996 eV nm
Image work / (K/x), from stress: 0.250000
Cu removal energy, rough input: 3.5 eV
Cu work function, rough input: 4.6 eV
Cu first ionization, rough input: 7.7 eV
Cu second ionization, rough input: 20.3 eV
Field: 10.0 V/nm = 100 MV/cm
Tip temperature: 1000 K; room: 300 K
Attempt frequency, assumed: 1.0e+13 1/s
n=1: zero-field barrier Q0: 6.600 eV
n=1: hump position: 0.1897 nm
n=1: Schottky lowering S: 3.795 eV
n=1: barrier Q: 2.805 eV
n=1: formal zero-barrier field: 30.25 V/nm
n=2: zero-field barrier Q0: 22.300 eV
n=2: hump position: 0.2683 nm
n=2: Schottky lowering S: 10.733 eV
n=2: barrier Q: 11.567 eV
n=2: formal zero-barrier field: 43.17 V/nm
Image energy at n=1 hump: -1.897 eV
Field energy at n=1 hump: -1.897 eV
Slope dQ/dF, n=1: -0.1897 eV/(V/nm)
Thermal energy at tip temperature: 0.08617 eV
Hump rate with field, hot tip: 7.275e-02 1/s
Ionic rate without field, hot tip: 5.463e-21 1/s
Rate gain exp(S/kT), hot tip: 1.332e+19
Hump rate with field, room: 7.461e-35 1/s
Ion cost I1 - work function: 3.100 eV
Ionic hump lies below free neutral atom above: 6.67 V/nm
Contact distance, rough input: 0.128 nm
Field putting hump at contact: 21.97 V/nm
Hump lost with assumed ninth-power repulsion above: 11.75 V/nm
Hump position with repulsion: 0.1846 nm
Barrier rise from repulsion: 0.0102 eV
Morse inverse width, assumed: 14.0 1/nm
Neutral-ion crossing position: 0.2676 nm
Barrier at crossing: 2.579 eV
Crossing barrier minus hump Q: -0.226 eV
Rate with crossing barrier, hot: 1.005e+00 1/s
Ion polarizability, assumed: 8.0e-04 nm^3
Ion polarization shift at hump: 0.00000 eV
Same ion in bare field F: 0.0278 eV
Bound polarizability, sphere: 2.10e-03 nm^3
Barrier rise, bound polarization, image neglected: 0.0728 eV
Bound dipole, assumed: 0.010 e nm
Barrier change from bound dipole: 0.100 eV
Tip radius: 50 nm
Barrier rise from curvature: 0.0108 eV
Ion mass, rough input: 63.5 u
Tunnelling crossover temperature: 15.4 K
Tunnelling factor, hot: 1.00039; room: 1.00434
Electron barrier left with the field reversed: 0.805 eV
tests ok
```
